\section*{Question}

For fcc gold I find two cells built on three shortest non-coplanar vectors, one with angles 60-60-60 degrees and one with 90-120-120 degrees. Both give $abc/V=\sqrt2$, the upper limit of the Seeber--Gauss bound $V\le abc\le\sqrt2\,V$. Does this rest on the metric being exactly cubic? What changes if I load the crystal with 100 MPa along $[001]$?

\section*{Answer}

Yes. The inequality survives the load, but the equality does not: $abc/V$ drops linearly in the distortion, for tension and compression alike.

\subsection*{Where the cubic metric enters}

Let $a\le b\le c$ be the edge lengths, $A=a^2$, $B=b^2$, $C=c^2$, and
\begin{equation}
x=\mathbf b\cdot\mathbf c,\qquad y=\mathbf a\cdot\mathbf c,\qquad z=\mathbf a\cdot\mathbf b .
\end{equation}
Since no edge can be replaced by a shorter vector, $|2x|\le B$, $|2y|\le A$ and $|2z|\le A$. The Gram determinant gives
\begin{equation}
V^2=ABC+2xyz-Ax^2-By^2-Cz^2 .
\end{equation}
Reversing edges makes $x,y,z$ all non-negative or all non-positive.

\textbf{Non-negative products.} $V^2$ is strictly concave in each product separately, so its minimum lies at a corner of the box. There the squares subtract $AB^2/4$, $A^2B/4$ and $A^2C/4$ for those of $x,y,z$ that are non-zero. If all three are non-zero, $2xyz=A^2B/4$ cancels the second term. At most two terms remain, each at most $ABC/4$.

\textbf{Non-positive products.} Write $(p,q,r)=-(x,y,z)$. Now $|\mathbf a+\mathbf b+\mathbf c|^2\ge C$ also applies, which reads $p+q+r\le(A+B)/2$. $V^2$ falls as any of $p,q,r$ grows, so the minimum lies on the face $p+q+r=(A+B)/2$. Raising one variable and lowering another by the same amount keeps us on that face. The second derivatives of $V^2$ along these moves are
\begin{equation}
-2A-2B+4r,\qquad -2A-2C+4q,\qquad -2B-2C+4p ,
\end{equation}
all negative, so the minimum is at a corner of the face:
\begin{equation}
\left(\tfrac B2,\tfrac A2,0\right),\quad \left(\tfrac B2,0,\tfrac A2\right),\quad \left(\tfrac{B-A}2,\tfrac A2,\tfrac A2\right).
\end{equation}
The first subtracts $(AB^2+A^2B)/4$ from $ABC$, the other two $(AB^2+A^2C)/4$.

In both cases $V^2\ge ABC/2$, hence $abc\le\sqrt2\,V$. Equality needs two subtracted terms equal to $ABC/4$, and each possible pair forces
\begin{equation}
A=B=C .
\end{equation}
This is where the cubic metric of gold enters. The corners then leave your two cells, up to reversal of edges.

\subsection*{Dropping it}

Let the conventional cell have edges $s,s,ts$ with $t=1+\eta$. The lattice vectors are $\frac s2(i,j,kt)$ with integers $i,j,k$ and $i+j+k$ even, and $V=ts^3/4$. The twelve former nearest neighbours split into four of squared length $2(s/2)^2$ and eight of squared length $(1+t^2)(s/2)^2$. All other non-zero vectors have at least $4\min(1,t^2)(s/2)^2$, which is longer than both for $\frac12<t^2<3$.

For tension ($t>1$), the shortest choice is two perpendicular in-plane vectors and one of the eight. For compression ($t<1$), it is three of the eight. Thus
\begin{equation}
\frac{abc}{V}=
\begin{cases}
\sqrt{1+t^{-2}}, & t>1,\\[2pt]
\dfrac{(1+t^2)^{3/2}}{2t}, & t<1.
\end{cases}
\end{equation}
The slopes at $t=1$ are $-\sqrt2/2$ and $+\sqrt2/2$, so both branches give
\begin{equation}
\frac{abc}{V}=\sqrt2\left(1-\frac{|\eta|}2\right)+O(\eta^2).
\end{equation}
The equality sits at a cusp.

\subsection*{Size in gold}

Take linear elasticity, stress $\sigma$ along $[001]$ and free side faces:
\begin{equation}
(C_{11}+C_{12})\varepsilon_1+C_{12}\varepsilon_3=0,\qquad
2C_{12}\varepsilon_1+C_{11}\varepsilon_3=\sigma .
\end{equation}
Subtracting, to first order in strain,
\begin{equation}
\eta=\varepsilon_3-\varepsilon_1=\frac{\sigma}{C_{11}-C_{12}} .
\end{equation}
The compiled room-temperature values listed by Blaschke are $C_{11}=$ 192.44 GPa and $C_{12}=$ 162.98 GPa. For 100 MPa of tension, $\eta=$ 0.339\%, and $abc/V$ falls by 0.170\%, from 1.4142 to 1.4118. Compression of the same magnitude gives the same first-order fall.

\subsection*{What happens to your two cells}

The 60-60-60 cell has one in-plane edge and two of the eight others. After distortion its edge product obeys
\begin{equation}
\frac{abc}{V}-\sqrt2=\frac{(t-1)^2}{\sqrt2\,t}>0 .
\end{equation}
It exceeds the bound, by a relative 5.76 parts per million to leading order here, so it is no longer reduced. The load breaks the tie in favour of the other type of cell, whose angles shift slightly.

The packing limit responds differently. Equal spheres on the lattice have at most the shortest vector as diameter, so the density starts from $\pi/(3\sqrt2)$ and loses a fraction $\eta$ in tension but $|\eta|/2$ in compression: 0.339\% against 0.170\% for this load.